# Why a ramified metal deposit advances at the anion drift speed: verification in Python

```python
"""
Result under test: a ramified metal deposit in an unsupported binary salt
advances at v = mu_a*E/(1 - c_b/C), which becomes the bulk anion drift speed
mu_a*E when the liquid left behind is depleted (c_b << C).
mu_a: anion mobility, E: bulk field magnitude, C: bulk concentration,
c_b: anion concentration left behind the front.

The simulation solves the Poisson-Nernst-Planck equations in the frame of
the front. The front speed is an output of a growth law v = G(front field).
Scaled units: concentration C, speed mu_a*E, length D_a/(mu_a*E),
potential kT/(z e). Then D_a = 1, bulk field = 1, anion drift speed = 1.
Behind the front there is no field, so the anion flux at the front vanishes
in the laboratory frame. Cations leave the liquid there by drift.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Rough typical data for aqueous copper sulfate, SI units
charge_number = 2
temperature = 298.0
diff_cation = 0.7e-9
diff_anion = 1.1e-9
bulk_conc = 50.0
current = 250.0
relative_permittivity = 78.0
viscosity = 0.9e-3
cell_gap = 50e-6
metal_molar_volume = 7.1e-6
density_per_conc = 0.16       # kg/mol, density rise per dissolved salt
wall_zeta = 0.020             # V, magnitude
pair_distance = 0.5e-9        # m, contact distance of an ion pair

# ---------------- scaled moving-front simulation ----------------
dc = diff_cation / diff_anion
ambipolar = 2 * dc / (1 + dc)
delta2 = 0.01**2              # scaled permittivity, exaggerated
cells, domain, stretch = 140, 15.0, 4.8
faces = domain * np.expm1(stretch * np.arange(cells + 1) / cells)
faces /= np.expm1(stretch)
width = np.diff(faces)[:, None]
centres = 0.5 * (faces[1:] + faces[:-1])
spacing = np.append(np.diff(centres), faces[-1] - centres[-1])[:, None]


def bernoulli(z):
    small = np.abs(z) < 1e-9
    safe = np.where(small, 1.0, z)
    return np.where(small, 1 - z / 2, safe / np.expm1(safe))


def face_fields(cation, anion):
    """Field magnitude on all faces, integrated inward from the bulk."""
    field = np.ones((cells + 1, cation.shape[1]), dtype=cation.dtype)
    charge = (cation - anion) * width
    field[:-1] += np.cumsum(charge[::-1], axis=0)[::-1] / delta2
    return field


def rates(state, growth):
    cation, anion = state[:cells], state[cells:]
    field = face_fields(cation, anion)
    speed = growth(field[0])
    result = []
    for conc, diff, sign in ((cation, dc, -1), (anion, 1.0, 1)):
        drift = sign * diff * field[1:] - speed
        ahead = np.vstack([conc[1:], np.ones((1, conc.shape[1]))])
        z = drift * spacing / diff
        b = bernoulli(z)
        flux = diff / spacing * ((b + z) * conc - b * ahead)
        if sign < 0:
            entry = -(dc * field[0] + speed) * conc[0]
        else:
            entry = -speed * conc[0]
        flux = np.vstack([entry[None, :], flux])
        result.append(-np.diff(flux, axis=0) / width)
    return np.vstack(result)


def simulate(growth, times):
    identity = np.eye(2 * cells)

    def jacobian(_, y):
        shifted = y[:, None] + 1e-30j * identity
        return rates(shifted, growth).imag / 1e-30

    run = solve_ivp(lambda _, y: rates(y[:, None], growth)[:, 0],
                    (0, times[-1]), np.ones(2 * cells), method="BDF",
                    jac=jacobian, t_eval=times, rtol=1e-5, atol=1e-8)
    assert run.success, run.message
    output = []
    for y in run.y.T:
        cation, anion = y[:cells], y[cells:]
        field = face_fields(cation[:, None], anion[:, None])[:, 0]
        output.append((cation, anion, field, float(growth(field[0]))))
    return output


def depletion_edge(anion):
    """Extrapolate the exponential diffusion tail to zero concentration."""
    i = int(np.argmax(anion > 0.8))
    depth = -np.log(1 - anion[i - 1:i + 1])
    position = np.interp(-np.log(0.2), depth, centres[i - 1:i + 1])
    return position + ambipolar * np.log(0.2)


def gap_voltage(field, edge):
    x = np.linspace(0, edge, 2001)
    e = np.interp(x, faces, field)
    return float(np.sum((e[1:] + e[:-1]) * np.diff(x)) / 2)


strong_laws = {
    "linear": lambda e: e / 150,
    "quadratic": lambda e: (e / 100)**2,
}
strong = {}
for name, law in strong_laws.items():
    cation, anion, field, speed = simulate(law, [40.0])[0]
    edge = depletion_edge(anion)
    voltage = gap_voltage(field, edge)
    cation_flux = dc + 1
    field_law = np.sqrt(2 * cation_flux * edge / (delta2 * dc))
    voltage_law = 2 / 3 * field_law * edge
    metal = cation[0] * (dc * field[0] + speed) / speed
    tail = (centres > 1.0) & (centres < 3.5)
    slope = np.polyfit(centres[tail], np.log(1 - anion[tail]), 1)[0]
    assert abs(speed - 1) < 0.01, (name, speed)
    assert anion[0] < 1e-3, (name, anion[0])
    assert abs(-slope * ambipolar - 1) < 0.02, (name, slope)
    # Gap laws omit diffusion and the finite width of the depletion edge.
    assert abs(field[0] / field_law - 1) < 0.05, (name, field[0], field_law)
    assert abs(voltage / voltage_law - 1) < 0.08, (name, voltage, voltage_law)
    assert abs(metal / (1 + dc) - 1) < 0.01, (name, metal)
    strong[name] = (speed, edge, field[0], field_law, voltage, voltage_law,
                    metal, -1 / slope)

# Growth that needs little field leaves salt behind and must run faster.
_, weak_anion, _, weak_speed = simulate(lambda e: e / 3, [40.0])[0]
weak_left = weak_anion[0]
weak_prediction = 1 / (1 - weak_left)
assert weak_left > 0.1 and weak_speed > 1.1
assert abs(weak_speed / weak_prediction - 1) < 0.01

# A front held too slow must see the depletion edge run away from it.
slow_speed, slow_times = 0.7, [10.0, 14.0]
slow = simulate(lambda e: slow_speed + 0 * e, slow_times)
slow_edges = [depletion_edge(s[1]) for s in slow]
slow_volts = [gap_voltage(s[2], x) for s, x in zip(slow, slow_edges)]
edge_speed = slow_speed + np.diff(slow_edges)[0] / np.diff(slow_times)[0]
assert abs(edge_speed - 1) < 0.05, edge_speed
assert slow_volts[1] > 1.3 * slow_volts[0], slow_volts

# ---------------- Sand time from direct diffusion ----------------
# Here length is D/v_a and time D/v_a^2; the surface gradient is one.
dx, dt, elapsed = 0.02, 1.6e-4, 0.0
profile = np.ones(400)
while profile[0] - dx / 2 > 0:
    flux = np.concatenate([[1.0], np.diff(profile) / dx, [0.0]])
    profile += dt * np.diff(flux) / dx
    elapsed += dt
sand_scaled = elapsed
assert abs(sand_scaled / (np.pi / 4) - 1) < 0.01, sand_scaled

# ---------------- worked example in physical units ----------------
faraday = const.e * const.N_A
thermal = const.k * temperature / (charge_number * const.e)
mob_c, mob_a = diff_cation / thermal, diff_anion / thermal
permittivity = relative_permittivity * const.epsilon_0
charge_density = charge_number * faraday * bulk_conc
conductivity = charge_density * (mob_c + mob_a)
bulk_field = current / conductivity
front_speed = mob_a * bulk_field
transport_anion = mob_a / (mob_c + mob_a)
assert np.isclose(front_speed, transport_anion * current / charge_density)
diff_salt = 2 * diff_cation * diff_anion / (diff_cation + diff_anion)
diff_length = diff_salt / front_speed
sand_time = np.pi * diff_salt / (4 * front_speed**2)
gap_length = 1e-6
volts_micron = (2 / 3 * np.sqrt(2 * current / (permittivity * mob_c))
                * gap_length**1.5)
metal_conc = bulk_conc / transport_anion
fill_fraction = metal_conc * metal_molar_volume
film_speed = current * metal_molar_volume / (charge_number * faraday)
real_delta = (np.sqrt(permittivity * thermal / charge_density)
              * front_speed / diff_anion)

# Ion pairing: contact-pair association with screened activity coefficients.
bjerrum = const.e**2 / (4 * np.pi * permittivity * const.k * temperature)
association = (4 * np.pi * const.N_A * pair_distance**3 / 3
               * np.exp(charge_number**2 * bjerrum / pair_distance))


def pairing_balance(free):
    kappa = np.sqrt(8 * np.pi * bjerrum * charge_number**2
                    * const.N_A * free * bulk_conc)
    log_gamma = (-charge_number**2 * bjerrum * kappa
                 / (2 * (1 + kappa * pair_distance)))
    return (1 - free
            - association * bulk_conc * free**2 * np.exp(2 * log_gamma))


free_fraction = brentq(pairing_balance, 1e-6, 1.0)
paired_field = bulk_field / free_fraction

# Buoyant circulation in a horizontal gap with no net flow.
density_gradient = density_per_conc * bulk_conc / diff_length
drive = const.g * density_gradient / viscosity
z_grid = np.linspace(-cell_gap / 2, cell_gap / 2, 401)
step = z_grid[1] - z_grid[0]
laplace = (np.diag(-2 * np.ones(399)) + np.diag(np.ones(398), 1)
           + np.diag(np.ones(398), -1))
flow = np.linalg.solve(laplace, drive * z_grid[1:-1] * step**2)
buoyant_speed = np.max(np.abs(flow))
buoyant_formula = drive * cell_gap**3 / (72 * np.sqrt(3))
assert abs(buoyant_speed / buoyant_formula - 1) < 1e-3
osmotic_speed = permittivity * wall_zeta * paired_field / viscosity

# ---------------- printed record ----------------
print("SIMULATION (scaled units; anion drift speed = 1)")
print(f"diffusivity ratio D_c/D_a: {dc:.4f}")
print(f"scaled permittivity length: {np.sqrt(delta2):.3f}")
print(f"ambipolar D / D_a, formula: {ambipolar:.4f}")
for name, values in strong.items():
    v, edge, e0, e_law, volt, v_law, metal, tail_length = values
    print(f"{name} growth law: front speed {v:.4f}, gap width {edge:.4f}")
    print(f"  front field: simulated {e0:.2f}, gap law {e_law:.2f}")
    print(f"  gap voltage: simulated {volt:.2f}, gap law {v_law:.2f}")
    print(f"  deposit metal / C: {metal:.4f}; tail length: {tail_length:.4f}")
print(f"deposit metal / C, formula: {1 + dc:.4f}")
print(f"weak-field law: anions left behind / C {weak_left:.4f}")
print(f"  speed: simulated {weak_speed:.4f}, formula {weak_prediction:.4f}")
print(f"front held at speed {slow_speed:.2f}: edge speed {edge_speed:.4f}")
for t, edge, volt in zip(slow_times, slow_edges, slow_volts):
    print(f"  time {t:.0f}: gap width {edge:.3f}, gap voltage {volt:.1f}")
print(f"Sand time * v_a^2/D: direct {sand_scaled:.4f}, pi/4 {np.pi/4:.4f}")
print("COPPER SULFATE EXAMPLE (rough typical inputs)")
print(f"concentration: {bulk_conc/1000:.3f} mol/L; T: {temperature:.0f} K")
print(f"current density: {current/10:.1f} mA/cm2")
print(f"D cation, anion: {diff_cation*1e4:.2e}, {diff_anion*1e4:.2e} cm2/s")
print(f"mobility cation, anion: {mob_c*1e4:.3e}, {mob_a*1e4:.3e} cm2/Vs")
print(f"anion transport number: {transport_anion:.4f}")
print(f"ideal conductivity: {conductivity*10:.2f} mS/cm")
print(f"ideal bulk field: {bulk_field/100:.3f} V/cm")
print(f"front speed: {front_speed*1e6:.2f} um/s = {front_speed*3.6e6:.1f} mm/h")
print(f"salt diffusion coefficient: {diff_salt*1e4:.3e} cm2/s")
print(f"diffusion length D/v: {diff_length*1e6:.1f} um")
print(f"Sand time: {sand_time:.2f} s")
print(f"relative permittivity: {relative_permittivity:.0f}")
print(f"voltage across a {gap_length*1e6:.0f} um gap: {volts_micron:.2f} V")
print(f"real scaled permittivity length: {real_delta:.2e}")
print(f"mean metal concentration in deposit: {metal_conc/1000:.4f} mol/L")
print(f"metal molar volume: {metal_molar_volume*1e6:.1f} cm3/mol")
print(f"metal filling fraction: {fill_fraction*100:.4f} percent")
print(f"compact film speed: {film_speed*1e9:.2f} nm/s")
print("NEGLECTED EFFECTS (estimates)")
print(f"ion-pair contact distance: {pair_distance*1e9:.2f} nm")
print(f"association constant: {association*1000:.1f} L/mol")
print(f"free-ion fraction: {free_fraction:.3f}")
print(f"bulk field with ion pairs: {paired_field/100:.3f} V/cm")
print(f"cell gap: {cell_gap*1e6:.0f} um; viscosity: {viscosity*1e3:.2f} mPa s")
print(f"density rise per concentration: {density_per_conc:.2f} kg/mol")
print(f"peak buoyant speed: {buoyant_speed*1e6:.2f} um/s")
print(f"wall zeta potential magnitude: {wall_zeta*1e3:.0f} mV")
print(f"electro-osmotic wall speed: {osmotic_speed*1e6:.2f} um/s")
print("every check passed")
```

Output:

```
SIMULATION (scaled units; anion drift speed = 1)
diffusivity ratio D_c/D_a: 0.6364
scaled permittivity length: 0.010
ambipolar D / D_a, formula: 0.7778
linear growth law: front speed 1.0000, gap width 0.4444
  front field: simulated 150.00, gap law 151.19
  gap voltage: simulated 45.38, gap law 44.80
  deposit metal / C: 1.6364; tail length: 0.7787
quadratic growth law: front speed 1.0000, gap width 0.1925
  front field: simulated 100.00, gap law 99.49
  gap voltage: simulated 13.67, gap law 12.76
  deposit metal / C: 1.6364; tail length: 0.7787
deposit metal / C, formula: 1.6364
weak-field law: anions left behind / C 0.4442
  speed: simulated 1.7993, formula 1.7993
front held at speed 0.70: edge speed 1.0009
  time 10: gap width 2.483, gap voltage 570.1
  time 14: gap width 3.686, gap voltage 1020.9
Sand time * v_a^2/D: direct 0.7854, pi/4 0.7854
COPPER SULFATE EXAMPLE (rough typical inputs)
concentration: 0.050 mol/L; T: 298 K
current density: 25.0 mA/cm2
D cation, anion: 7.00e-06, 1.10e-05 cm2/s
mobility cation, anion: 5.452e-04, 8.567e-04 cm2/Vs
anion transport number: 0.6111
ideal conductivity: 13.53 mS/cm
ideal bulk field: 1.848 V/cm
front speed: 15.83 um/s = 57.0 mm/h
salt diffusion coefficient: 8.556e-06 cm2/s
diffusion length D/v: 54.0 um
Sand time: 2.68 s
relative permittivity: 78
voltage across a 1 um gap: 2.43 V
real scaled permittivity length: 1.38e-05
mean metal concentration in deposit: 0.0818 mol/L
metal molar volume: 7.1 cm3/mol
metal filling fraction: 0.0581 percent
compact film speed: 9.20 nm/s
NEGLECTED EFFECTS (estimates)
ion-pair contact distance: 0.50 nm
association constant: 99.2 L/mol
free-ion fraction: 0.719
bulk field with ion pairs: 2.569 V/cm
cell gap: 50 um; viscosity: 0.90 mPa s
density rise per concentration: 0.16 kg/mol
peak buoyant speed: 1.62 um/s
wall zeta potential magnitude: 20 mV
electro-osmotic wall speed: 3.94 um/s
every check passed
```
